# Why silica's refractive index rises on heating although its density falls

**Q.** I heat a piece of silica glass at constant pressure and follow its refractive index at 633 nm. The glass expands, so there is less matter per volume, yet the index goes up. What have I left out?

**A.** The response of each unit of matter. Let $N$ be the number of SiO$_2$ units per volume and $a$ the mean electronic polarizability of one unit, so that a local field $E_{loc}$ induces the dipole $aE_{loc}$. To a first approximation the index depends on the product $Na$. Expansion lowers $N$, but heating can raise $a$. To see which wins, we need to know how $n$ depends on $Na$.

**Q.** Is the local field different from the average field in the glass?

**A.** Yes. Cut an imaginary sphere around one unit. The polarization $P$ outside it leaves a surface charge on the sphere, whose field at the centre is

$$\frac{P}{4\pi\epsilon_0}\int\cos^2\theta\,d\Omega=\frac{P}{4\pi\epsilon_0}\,\frac{4\pi}{3}=\frac{P}{3\epsilon_0}.$$

Dipoles inside the sphere contribute terms proportional to $(3\cos^2\theta-1)/r^3$, which average to zero if the surroundings are isotropic. I assume this for the glass, as an approximation: the surroundings of a single oxygen atom are not isotropic. Point dipoles of polarizability $a/2$ on the oxygen sites of ideal cristobalite give $n=1.53$ where the relation derived below gives 1.47. For real silica, $a$ is therefore best read as the effective polarizability that this relation defines. For a simple cubic lattice, a direct dipole sum gives the factor 0.33333. Hence $E_{loc}=E+P/(3\epsilon_0)$, where $E$ is the average field.

Insert this into $P=NaE_{loc}$ and define $L=Na/(3\epsilon_0)$:

$$P=3\epsilon_0L\,E+L\,P\quad\Rightarrow\quad P=\frac{3L}{1-L}\,\epsilon_0E .$$

Since $P=\epsilon_0(n^2-1)E$ in a transparent medium,

$$n^2=1+\frac{3L}{1-L}=\frac{1+2L}{1-L},\qquad L=\frac{n^2-1}{n^2+2}.$$

This is the Lorentz-Lorenz relation.

**Q.** How does a small change of temperature enter?

**A.** Differentiate the last relation:

$$\frac{dL}{dn}=\frac{2n(n^2+2)-2n(n^2-1)}{(n^2+2)^2}=\frac{6n}{(n^2+2)^2}.$$

With $dL=L\,d\ln L$ and $L=(n^2-1)/(n^2+2)$,

$$dn=A\,d\ln L,\qquad A=\frac{(n^2-1)(n^2+2)}{6n}.$$

Because $L\propto Na$, we have $d\ln L=d\ln N+d\ln a$. The number of units is fixed, so $d\ln N=-d\ln V=-\beta\,dT$, where $\beta$ is the volume expansion coefficient.

The polarizability depends on both temperature and volume. Define

$$\phi_V=\left(\frac{\partial\ln a}{\partial T}\right)_V,\qquad \Lambda=\left(\frac{\partial\ln a}{\partial\ln V}\right)_T .$$

At constant pressure $d\ln a=(\phi_V+\Lambda\beta)\,dT$. Therefore

$$\boxed{\frac{dn}{dT}=A\left[\phi_V-(1-\Lambda)\beta\right]}$$

Since $A>0$, the index rises when $\phi_V>(1-\Lambda)\beta$.

**Q.** So is "polarizability against density" a clean division into two causes?

**A.** Not quite. Part of the polarizability increase, $\Lambda\beta$, is itself caused by expansion. The clean division is between heating at fixed volume, which gives $A\phi_V$, and expansion at fixed temperature, which gives $-A(1-\Lambda)\beta$. For $0<\Lambda<1$, expansion lowers the index, but by less than dilution alone would.

**Q.** Does the sign depend on your local-field correction?

**A.** No, provided that $n$ is an increasing function of $Na$ alone, with a local-field factor that does not change with temperature. Its sign of change is then the sign of $d\ln(Na)$. Thermal motion of the polarizable sites can break this condition: in a crude point-dipole estimate, independent oxygen vibrations of 50 meV add about $1.6\times10^{-6}$ K$^{-1}$ to $dn/dT$ at fixed $N$ and $a$. With an effective $a$, such a term is part of $\phi_V$. Without the correction, $n^2=1+3L$, so $dn=(3L/2n)\,d\ln L$: the same bracket with a different positive prefactor. The values of $\phi_V$ and $\Lambda$ inferred from measurements do depend on the choice: typical photoelastic constants of silica ($p_{11}\approx0.12$, $p_{12}\approx0.27$) give $\Lambda\approx0.36$ with the local field and $0.12$ without it.

**Q.** Why should warm electrons be more polarizable? Visible light and room temperature hardly excite them.

**A.** They need not be excited. The atoms vibrate, and one consequence is a change in the energy needed for a virtual electronic excitation. Represent the electrons by an oscillator of frequency $\omega_0$. A field $F$ at frequency $\omega$ gives

$$-m\omega^2x=-m\omega_0^2x-eF\quad\Rightarrow\quad x=-\frac{eF}{m(\omega_0^2-\omega^2)} .$$

The dipole is $-ex$. For $f$ effective electrons, with $E_b=\hbar\omega_0$ and photon energy $w=\hbar\omega$,

$$a=\frac{fe^2\hbar^2}{m(E_b^2-w^2)},\qquad d\ln a=-\frac{2E_b\,dE_b}{D},\quad D=E_b^2-w^2,$$

at fixed $f$ and $w$. Below resonance $D>0$, so a lower excitation energy means a larger polarizability. Fixed $f$ is a simplification: in a small-basis Hartree-Fock calculation on the molecule H$_3$Si-O-SiH$_3$, oxygen displacements lower the effective $E_b$ but also the effective $f$, which cancels over half of the gain. The redshift used below is thus an effective parameter, not the sole cause in real silica.

That the excitations of silica move down on heating is an empirical input: its ultraviolet absorption edge shifts to the red. I model this with one vibrational coordinate $q$ per unit:

$$E(q)=E_s\left(\frac{V}{V_0}\right)^{-g}-\kappa q^2,\qquad \langle q^2\rangle=n_B+\tfrac12,\qquad n_B=\frac{1}{e^{y}-1},\quad y=\frac{\hbar\Omega}{k_BT}.$$

Here $\hbar\Omega$ is the vibrational quantum and $E_b$ is now the thermal mean of $E(q)$. From $dn_B/dy=-n_B(n_B+1)$ and $dy/dT=-y/T$,

$$\frac{dn_B}{dT}=n_B(n_B+1)\frac{\hbar\Omega}{k_BT^2}.$$

At $V=V_0$ the mean energy has $\partial E_b/\partial T=-\kappa\,dn_B/dT$ and $\partial E_b/\partial\ln V=-gE_s$. Thus, to leading order,

$$\phi_V=\frac{2E_b\kappa}{D}\frac{dn_B}{dT},\qquad \Lambda=\frac{2E_bE_sg}{D}.$$

**Q.** You used the mean energy. Does its thermal spread matter?

**A.** In this model, with purely quadratic coupling, a little. The vibrations are slow compared with the electrons, so I average $h(E)=1/(E^2-w^2)$ over $q$. Its second derivative at $E_b$ is $8E_b^2/D^3-2/D^2$. Half of this, times the variance $v$ of $E$ and divided by $h=1/D$, is the relative increase $v(4E_b^2/D^2-1/D)$.

The thermal distribution of a harmonic coordinate is Gaussian, so $\langle q^4\rangle=3\langle q^2\rangle^2$ and $v=2\kappa^2\langle q^2\rangle^2$. Neglecting the much smaller drift of the bracket, $\phi_V$ gains

$$\phi_s=4\kappa^2\langle q^2\rangle\frac{dn_B}{dT}\left(\frac{4E_b^2}{D^2}-\frac1D\right).$$

**Q.** Put numbers in.

**A.** Take a model glass at 300 K with round parameters in the rough regime of fused silica: $N=22$ nm$^{-3}$, $f=6$, $E_s=15$ eV, $g=0.175$, $\kappa=0.10$ eV, $\hbar\Omega=50$ meV and $\beta=1.65\times10^{-6}$ K$^{-1}$. The photon energy is 1.959 eV.

Then $n_B=0.169$ and $dn_B/dT=1.274\times10^{-3}$ K$^{-1}$. The mean energy is $E_b=15-0.10\times0.669=14.933$ eV, and $D=219.16$ eV$^2$. The fixed-volume redshift rate is $\kappa\,dn_B/dT=1.274\times10^{-4}$ eV/K, so

$$\phi_V=\frac{2(14.933)(1.274\times10^{-4})}{219.16}=1.736\times10^{-5}\ \mathrm{K^{-1}},$$

$$\Lambda=\frac{2(14.933)(15)(0.175)}{219.16}=0.358,\qquad(1-\Lambda)\beta=1.06\times10^{-6}\ \mathrm{K^{-1}}.$$

With $K=Nfe^2\hbar^2/(3\epsilon_0m)=60.67$ eV$^2$, the thermal average gives $L=0.277$, hence $n=1.466$ and $A=0.542$. The leading result is

$$\frac{dn}{dT}=0.542\,(17.36-1.06)\times10^{-6}=8.8\times10^{-6}\ \mathrm{K^{-1}}.$$

The spread adds $\phi_s=4.8\times10^{-7}$ K$^{-1}$ and brings the slope to $9.09\times10^{-6}$ K$^{-1}$. Summing the vibrational states explicitly and differentiating the resulting index numerically gives $9.10\times10^{-6}$ K$^{-1}$. In that calculation, heating at fixed volume contributes $+9.67\times10^{-6}$ and expansion at fixed temperature $-0.57\times10^{-6}$ K$^{-1}$, a ratio of about 17 in magnitude. A term linear in $q$, omitted here, leaves the mean energy unchanged but widens the spread: an rms spread of 0.2 eV at 300 K would raise the slope to $9.7\times10^{-6}$ K$^{-1}$, and 0.4 eV to $11.7\times10^{-6}$ K$^{-1}$.

**Q.** You chose $\kappa$. Could you have chosen the answer with it?

**A.** The size of the slope, yes; it is not a prediction for silica. The more useful number is the redshift needed merely to cancel expansion. Setting $\phi_V=(1-\Lambda)\beta$ gives

$$\left|\frac{\partial E_b}{\partial T}\right|_{V,\,min}=\frac{(1-\Lambda)\beta D}{2E_b}=0.0078\ \mathrm{meV/K},$$

about one sixteenth of the model's 0.127 meV/K. Small expansion makes the threshold low.

There is also an argument without the oscillator. Fused silica has, roughly, $n\approx1.46$, $dn/dT\approx10^{-5}$ K$^{-1}$ and a linear expansion of $0.5\times10^{-6}$ K$^{-1}$. With $A\approx0.53$, the Lorentz-Lorenz relation requires $d\ln a/dT=(dn/dT)/A+\beta\approx2\times10^{-5}$ K$^{-1}$ at constant pressure, more than ten times $\beta$.

**Q.** When would the index fall instead?

**A.** For $\Lambda<1$, when $\beta$ exceeds

$$\beta_c=\frac{\phi_V+\phi_s}{1-\Lambda}=2.8\times10^{-5}\ \mathrm{K^{-1}}.$$

This number belongs to the model glass; other materials have their own $\phi_V$ and $\Lambda$, and MgO, with $\beta\approx3\times10^{-5}$ K$^{-1}$, has a rising index. In tests with $\beta$ set 2% below and 2% above $\beta_c$, the numerical slope was positive and negative respectively, both with the local field and without it. At the original $\beta$, removing the local field reduces the slope to $5.2\times10^{-6}$ K$^{-1}$ but leaves it positive.

Now raise $\beta$ to a polymer-like $2\times10^{-4}$ K$^{-1}$, with every other parameter held fixed. The slope becomes $-6.0\times10^{-5}$ K$^{-1}$. This shows the sign reversal, not the value for a real polymer: PMMA has roughly $-1\times10^{-4}$ K$^{-1}$. The rise is not a general property of dielectrics.

**Q.** Could I look for the redshift in an absorption spectrum?

**A.** Yes, but the local field moves the peak. Using the mean energy, $L=K/(E_b^2-w^2)$, and

$$n^2-1=\frac{3L}{1-L}=\frac{3K}{E_b^2-K-w^2}.$$

The resonance is at $E_r=\sqrt{E_b^2-K}=12.74$ eV. Since $K\propto N$, differentiating $E_r^2=E_b^2-K$ gives

$$\frac{dE_r}{dT}=\frac{E_b}{E_r}\frac{dE_b}{dT}+\frac{K\beta}{2E_r}.$$

The last term is a blueshift of 0.004 meV/K from dilution; the total is $-0.150$ meV/K for the mean energy. Near the pole $D\approx K$ is 3.6 times smaller than at 633 nm, so the thermal spread matters more: averaging over $q$ as before changes the rate to about $-0.17$ meV/K. In real silica this one oscillator stands for a broad set of transitions, so the measured edge shift cannot simply be inserted for $dE_b/dT$.

**Q.** May I extrapolate the slope to 700 K?

**A.** Not accurately. In the model, with constant $\beta$, $n$ rises by 0.00447 between 300 and 700 K, whereas the initial slope predicts 0.00364. The main reason is that $n_B$ grows faster at higher temperature: its mean rate over the interval is $1.51\times10^{-3}$ K$^{-1}$, 19% above the value at 300 K. This supplies about $0.19A\phi_V\times400\ \mathrm K=0.0007$ of the 0.0008 excess.

For $k_BT\gg\hbar\Omega$, $dn_B/dT$ approaches the constant $k_B/\hbar\Omega$. For $k_BT\ll\hbar\Omega$ it vanishes exponentially, and a constant positive $\beta$ would then make the index fall on heating. I draw no conclusion about cold silica from this, because its $\beta$ is not constant.

**Q.** My sample is actually an oxide film on silicon, measured in air. Does that change the comparison?

**A.** For the film's own index, it changes the number more than the sign. Silicon imposes its linear expansion, $\alpha_s\approx2.6\times10^{-6}$ K$^{-1}$, in the plane; the free film has $\alpha_f=\beta/3=0.55\times10^{-6}$ K$^{-1}$. With Young's modulus $Y$, Poisson ratio $\nu=0.17$ and in-plane stress $\sigma$ per kelvin, Hooke's law gives

$$\alpha_s=\alpha_f+\frac{(1-\nu)\sigma}{Y},\qquad e_z=\alpha_f-\frac{2\nu\sigma}{Y}=\alpha_f-\frac{2\nu}{1-\nu}(\alpha_s-\alpha_f).$$

Thus $e_z=-0.29\times10^{-6}$ K$^{-1}$, and the film's volume expansion is $2\alpha_s+e_z=4.9\times10^{-6}$ K$^{-1}$, three times the free value. The isotropic part of the slope drops to $8.0\times10^{-6}$ K$^{-1}$.

The strain also has a part $e'$ that changes shape but not volume. Its three components sum to zero, so the photoelastic law $\Delta(n^{-2})_i=p_{11}e'_i+p_{12}\sum_{j\ne i}e'_j$ becomes $(p_{11}-p_{12})e'_i$, and $\Delta n_i=\frac12n^3(p_{12}-p_{11})e'_i$. With a rough $p_{12}-p_{11}=0.15$, this adds $0.23\times10^{-6}$ K$^{-1}$ for an in-plane optical field and $-0.46\times10^{-6}$ K$^{-1}$ for a normal one. Both slopes remain positive.

If the air is heated with the sample, the index relative to air is $n/n_{air}$. At constant pressure $n_{air}-1\approx2.7\times10^{-4}$ varies as $1/T$, which adds about $n(n_{air}-1)/T=1.3\times10^{-6}$ K$^{-1}$. The lattice vibrations, modelled as one infrared oscillator of strength 0.9 at $E_l=0.125$ eV, contribute $0.9E_l^2/(E_l^2-w^2)\approx-0.0037$ to $n^2$; an assumed relative drift of $10^{-4}$ K$^{-1}$ in that term changes the slope by $0.13\times10^{-6}$ K$^{-1}$ in magnitude.

These estimates concern the film alone. The silicon index also rises on heating, by a few $10^{-4}$ K$^{-1}$ at 633 nm, tens of times faster than the oxide's. If an ellipsometric fit holds it fixed, the film slope obtained can have the wrong sign, with an error that depends on thickness and on what is fitted (at 70° incidence, from a few $10^{-6}$ K$^{-1}$ for an index-only fit of a thick film to about $10^{-3}$ K$^{-1}$ when index and thickness are both fitted at 20 or 300 nm), so use temperature-dependent substrate constants. The estimates also require a reversible film of fixed composition. If heating drives out water or densifies the oxide permanently, $N$ changes for reasons not contained in $\beta$. Cycle the temperature and use the reversible part of the signal.

## Numbers as computed

```
Temperature: 300 K
Wavelength: 633 nm
Photon energy: 1.959 eV
Formula-unit density: 22 nm^-3
Effective electrons per unit: 6
Bare excitation energy E_s: 15 eV
Volume exponent g: 0.175
Vibrational coupling kappa: 0.1 eV
Vibrational quantum: 50 meV
Volume expansion beta: 1.65e-06 1/K
Lorentz factor from lattice sum: 0.33333
K = N f e^2 hbar^2/(3 eps0 m): 60.67 eV^2
Vibrational occupation n_B: 0.169
dn_B/dT: 0.001274 1/K
Mean bare excitation energy E: 14.933 eV
D = E^2 - w^2: 219.16 eV^2
Redshift rate at fixed volume: 0.1274 meV/K
Threshold redshift rate: 0.007777 meV/K
phi_V, leading term: 1.736e-05 1/K
phi_V, added by energy spread: 4.774e-07 1/K
Lam: 0.3577
(1-Lam) beta: 1.06e-06 1/K
L = (n^2-1)/(n^2+2): 0.2769
Refractive index n: 1.4658
Prefactor A: 0.5418
dn/dT, leading formula: 8.829e-06 1/K
dn/dT, formula with spread: 9.087e-06 1/K
dn/dT, full numerical model: 9.099e-06 1/K
Part from heating at fixed volume: 9.673e-06 1/K
Part from expansion at fixed T: -5.741e-07 1/K
Pure dilution part -A beta: -8.94e-07 1/K
Expansion-induced polarizability part: 3.198e-07 1/K
Heating/expansion magnitude ratio: 16.85
Critical volume expansion: 2.776e-05 1/K
dn/dT without local field: 5.155e-06 1/K
Polymer-like expansion: 0.0002 1/K
dn/dT with that expansion: -5.992e-05 1/K
Dielectric resonance E_r: 12.741 eV
Resonance shift rate: -0.1504 meV/K
Dilution part of resonance shift: 0.003928 meV/K
Upper temperature: 700 K
Index change to upper temperature: 0.00447
Same by linear extrapolation: 0.003639
Substrate linear expansion: 2.6e-06 1/K
Film Poisson ratio: 0.17
Clamped-film volume expansion: 4.91e-06 1/K
Clamped-film dn/dT, isotropic part: 7.964e-06 1/K
Photoelastic difference p12-p11: 0.15
Film correction, in-plane field: 2.275e-07 1/K
Film correction, normal field: -4.55e-07 1/K
Lattice part of permittivity: -0.003681
Assumed relative lattice drift: 0.0001 1/K
Lattice effect on dn/dT, magnitude: 1.255e-07 1/K
Air n-1: 0.00027
Added slope if relative to air: 1.319e-06 1/K
Local-field disorder effect: 2.757e-08 1/K
```
